# Exchange on a Downsampled Momentum-Transfer Mesh: Gap Errors in One Dimension: a numerical check

```python
"""Exchange on a downsampled momentum-transfer mesh, 1D two-site insulator.

Result under test: with N k-points and every C-th q-point (M = N/C, L = M*a),
the edge-gap error relative to the infinite mesh is, for fixed orbitals,
  unscreened, matched q=0 entry: 2*alpha*e2*zeta(3)*slope**2 / L**3
  screened: proportional to M**(-1/2) * (t2/t1)**M once L is well above
    both 1/omega and kappa/(2*omega**2), with kappa = ln(t1/t2)/a.
Symbols: a period, d distance between the two sites, s Gaussian density width,
t1, t2 hoppings, alpha exchange fraction, omega screening parameter,
slope = d(phase)/dk of the valence orbital at the zone edge,
e2 = e^2/(4 pi eps0). Energies in eV, lengths in angstrom.
omega = 0 denotes the unscreened kernel.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import erf, erfc, exp1, zeta

e2 = sc.e / (4 * np.pi * sc.epsilon_0) * 1e10
a, d, s = 4.0, 1.6, 0.4
t1, t2 = 3.0, 1.5
alpha, omega = 0.25, 0.2
N = 48
factors = (1, 2, 3, 4, 6, 8, 12)
G_MAX = 14
N_REF = 256
offset = np.array([[0.0, d], [-d, 0.0]])   # x_beta - x_alpha


def wide(om):
    """Effective width of the long-range part removed by screening."""
    return np.sqrt(s**2 + 1 / (4 * om**2))


def matched_head(M):
    """Entry replacing the divergent unscreened kernel at q = 0."""
    return 2 * np.log(M * a / s) - np.euler_gamma


def line_kernel(n, M, om, head=None):
    """Dimensionless kernel at Q = 2 pi n/(M a), n an integer array."""
    Q = 2 * np.pi * np.where(n == 0, 1, n) / (M * a)
    v = exp1((s * Q)**2)
    if om:
        v = v - exp1((wide(om) * Q)**2)
    if head is None:
        head = 2 * np.log(wide(om) / s) if om else matched_head(M)
    return np.where(n == 0, head, v)


def exchange_mesh(P, C, om, head=None):
    """Exchange matrix on all k from every C-th momentum transfer."""
    M = len(P) // C
    n = np.arange(M)[:, None] + M * np.arange(-G_MAX, G_MAX + 1)
    v = line_kernel(n, M, om, head)
    Q = 2 * np.pi * n / (M * a)
    phase = np.exp(-1j * Q[:, :, None, None] * offset)
    W = e2 / (M * a) * (v[:, :, None, None] * phase).sum(axis=1)
    sigma = np.zeros_like(P)
    for j in range(M):
        sigma -= np.roll(P, j * C, axis=0) * W[j]
    return sigma


def exchange_real(P, om):
    """Infinite-mesh reference: unrepeated interaction in real space."""
    n_k = len(P)
    x = a * n_k * np.fft.fftfreq(n_k)[:, None, None] + offset
    x = np.where(np.abs(x) < 1e-9, 1e-9, x)
    V = erf(x / (2 * s)) / x
    if om:
        V = V - erf(x / (2 * wide(om))) / x
    rho = np.fft.fft(P, axis=0) / n_k
    return -n_k * np.fft.ifft(rho * e2 * V, axis=0)


def base(n_k, hop=t2):
    """Fixed one-electron part in the cell-periodic gauge."""
    theta = 2 * np.pi * np.arange(n_k) / n_k
    H = np.zeros((n_k, 2, 2), complex)
    H[:, 0, 1] = -t1 - hop * np.exp(-1j * theta)
    H[:, 1, 0] = H[:, 0, 1].conj()
    return H


def occupied(H):
    u = np.linalg.eigh(H)[1][:, :, 0]
    return u[:, :, None] * u[:, None, :].conj()


def gaps(H):
    E = np.linalg.eigvalsh(H)
    return E[:, 1] - E[:, 0]


def edge(H):
    return gaps(H)[len(H) // 2]


def one_shot(n_k, C, om, head=None, hop=t2):
    H = base(n_k, hop)
    return edge(H + alpha * exchange_mesh(occupied(H), C, om, head))


def one_shot_ref(om, hop=t2):
    H = base(N_REF, hop)
    return edge(H + alpha * exchange_real(occupied(H), om))


def self_consistent(n_k, exchange):
    H0 = base(n_k)
    H = H0
    for _ in range(400):
        new = H0 + alpha * exchange(occupied(H))
        change = np.abs(new - H).max()
        H = new
        if change < 1e-11:
            return H
    raise RuntimeError("Fock iteration did not converge")


def scf_mesh(n_k, C, om):
    return self_consistent(n_k, lambda P: exchange_mesh(P, C, om))


def pair_gap(M, om):
    """Exchange part of the edge gap from explicit orbital pair densities."""
    def orbitals(k):
        k = np.atleast_1d(k)
        H = np.zeros((len(k), 2, 2), complex)
        H[:, 0, 1] = -t1 * np.exp(1j*k*d) - t2 * np.exp(1j*k*(d - a))
        H[:, 1, 0] = H[:, 0, 1].conj()
        return np.linalg.eigh(H)[1]
    n = np.arange(-G_MAX * M, G_MAX * M + 1)
    here = orbitals(np.pi / a)[0]
    there = orbitals(np.pi / a - 2 * np.pi * n / (M * a))[:, :, 0]
    weight = np.abs(there @ here.conj())**2
    v = line_kernel(n, M, om)
    return e2 / (M * a) * np.sum(v * (weight[:, 0] - weight[:, 1]))


def clean(x, digits=9):
    return round(float(x), digits) + 0.0


# Kernels against the transverse momentum integral that defines them.
for om in (0.0, omega):
    q_test = 2 * np.pi / (12 * a)

    def integrand(k):
        K2 = q_test**2 + k**2
        cut = 1 - np.exp(-K2 / (4 * om**2)) if om else 1.0
        return 2 * k / K2 * np.exp(-K2 * s**2) * cut
    direct = (quad(integrand, 0, 2, epsabs=1e-11, limit=200)[0]
              + quad(integrand, 2, 30, epsabs=1e-11, limit=200)[0])
    assert abs(direct - line_kernel(np.array([1]), 12, om)[0]) < 1e-8

# The q = 0 entry against its definition: exact on-site interaction.
for M in (4, 12, 48):
    n = np.arange(1, G_MAX * M + 1)
    lattice = 2 * exp1((2 * np.pi * s * n / (M * a))**2).sum()
    assert abs(M * a / (s*np.sqrt(np.pi)) - lattice - matched_head(M)) < 1e-9

# Mesh routine against explicit orbital pairs.
bare_gap = edge(base(N))
for om in (0.0, omega):
    from_matrix = (one_shot(N, 4, om) - bare_gap) / alpha
    assert abs(from_matrix - pair_gap(N // 4, om)) < 1e-8

# Cubic law of the unscreened error, for two hoppings.
# Tolerance: the next term is smaller by about 300 angstrom^2 / L^2.
for hop in (t2, t2 / 2):
    slope_h = d + a * hop / (t1 - hop)
    measured = one_shot(96, 1, 0.0, hop=hop) - one_shot_ref(0.0, hop)
    law = 2 * alpha * e2 * zeta(3) * slope_h**2 / (96 * a)**3
    assert abs(measured / law - 1) < 0.005

# Exponential law of the screened error.
# Tolerance: relative corrections are of order 1/M.
ref_s, ref_u = one_shot_ref(omega), one_shot_ref(0.0)
err24 = one_shot(96, 4, omega) - ref_s
err32 = one_shot(96, 3, omega) - ref_s
ratio_measured = err24 / err32
ratio_law = (t1 / t2)**8 * np.sqrt(32 / 24)
assert abs(ratio_measured / ratio_law - 1) < 0.10

# One-shot errors with three rules for the unscreened q = 0 entry.
table = []
for C in factors:
    M = N // C
    L = M * a
    scr = one_shot(N, C, omega) - ref_s
    mat = one_shot(N, C, 0.0) - ref_u
    omi = one_shot(N, C, 0.0, head=0.0) - ref_u
    old = one_shot(N, C, 0.0, head=matched_head(N)) - ref_u
    assert abs(omi - mat + alpha * e2 * matched_head(M) / L) < 1e-8
    assert abs(old - mat - 2 * alpha * e2 * np.log(C) / L) < 1e-8
    if C <= 4:
        assert abs(scr) < abs(mat) < abs(omi)
    table.append((C, M, L, scr, mat, omi, old))

# Weak screening: images of the charge spoil plain sampling.
# Tolerance: the estimate keeps only the monopole of the exchange hole.
weak = omega / 10
L12 = 12 * a
weak_err = one_shot(N, 4, weak) - one_shot_ref(weak)
m = np.arange(1, 40)
weak_law = 2 * alpha * e2 * np.sum(erfc(weak * m * L12) / (m * L12))
assert abs(weak_err / weak_law - 1) < 0.25

# Self-consistent gaps.
H_s = self_consistent(N_REF, lambda P: exchange_real(P, omega))
H_u = self_consistent(N_REF, lambda P: exchange_real(P, 0.0))
for H in (H_s, H_u):
    assert gaps(H).min() > edge(H) - 1e-9
    # Equal site charges: the Hartree term cannot change the gap.
    site = occupied(H).mean(axis=0).diagonal().real
    assert np.allclose(site, 0.5, atol=1e-9)
scf_table, at_edge = [], True
for C in factors:
    row = []
    for om, H_ref in ((omega, H_s), (0.0, H_u)):
        H = scf_mesh(N, C, om)
        row.append(edge(H) - edge(H_ref))
        at_edge = at_edge and bool(gaps(H).min() > edge(H) - 1e-8)
    if C <= 4:
        assert abs(row[0]) < abs(row[1])
    scf_table.append((C, row[0], row[1]))
power = np.log2(scf_table[1][2] / scf_table[0][2])
assert abs(power - 3) < 0.15

# Downsampling by 4 gives the edge gap of a mesh with 4 times fewer k.
for om in (0.0, omega):
    small, large = edge(scf_mesh(12, 1, om)), edge(scf_mesh(N, 4, om))
    assert abs(small - large) < 1e-8

slope = d + a * t2 / (t1 - t2)
overlap = np.exp(-d**2 / (8 * s**2))
neglected = overlap**2 * e2 / (s * np.sqrt(np.pi))

print(f"period a = {a:.1f} A, site distance d = {d:.1f} A")
print(f"density width s = {s:.1f} A")
print(f"hoppings t1 = {t1:.1f} eV, t2 = {t2:.1f} eV")
print(f"exchange fraction = {alpha:.2f}, omega = {omega:.2f} 1/A")
print(f"e2 = {e2:.4f} eV A, k-points N = {N}")
print(f"gap without exchange = {bare_gap:.4f} eV")
print(f"one-shot gap, infinite mesh, screened = {ref_s:.4f} eV")
print(f"one-shot gap, infinite mesh, unscreened = {ref_u:.4f} eV")
print(f"phase slope at zone edge = {slope:.3f} A")
print(f"screened kernel at q=0 = {2*np.log(wide(omega)/s):.4f} (no unit)")
print(f"matched q=0 entry, M=48: {matched_head(48):.4f} (no unit)")
print(f"matched q=0 entry, M=12: {matched_head(12):.4f} (no unit)")
print("One-shot gap errors in eV (L in A):")
print("C  M  L  screened  matched  q=0 omitted  full-mesh q=0 kept")
for C, M, L, scr, mat, omi, old in table:
    print(f"{C:2d} {M:2d} {L:5.0f} {clean(scr):.9f} {clean(mat):.7f}"
          f" {clean(omi):.5f} {clean(old):.5f}")
print("Cubic law for the matched unscreened error in eV:")
for C, M, L, *_ in table[:5]:
    law = 2 * alpha * e2 * zeta(3) * slope**2 / L**3
    print(f"C = {C}: {law:.7f} eV")
print(f"screened error ratio M=24 to M=32: {ratio_measured:.2f} (no unit)")
print(f"same ratio from exponential law: {ratio_law:.2f} (no unit)")
print(f"weak screening omega = {weak:.3f} 1/A, M=12: {weak_err:.5f} eV")
print(f"its image-charge estimate: {weak_law:.5f} eV")
print(f"self-consistent gap, screened = {edge(H_s):.4f} eV")
print(f"self-consistent gap, unscreened = {edge(H_u):.4f} eV")
print("Self-consistent gap errors in eV:")
print("C  k-q pairs  screened  unscreened matched")
for C, scr, uns in scf_table:
    print(f"{C:2d} {N*N//C:5d} {clean(scr):.9f} {clean(uns):.7f}")
print(f"power of 1/L from M=24 and 48: {power:.3f} (no unit)")
print(f"smallest gap at zone edge for every C: {at_edge}")
print(f"relaxation of gap, screened = {edge(H_s)-ref_s:.4f} eV")
print(f"relaxation of gap, unscreened = {edge(H_u)-ref_u:.4f} eV")
print(f"neglected neighbour overlap = {overlap:.4f} (no unit)")
print(f"neglected exchange integral = {neglected:.4f} eV")
print(f"same times exchange fraction = {alpha*neglected:.4f} eV")
print("verified")
```

It prints:

```
period a = 4.0 A, site distance d = 1.6 A
density width s = 0.4 A
hoppings t1 = 3.0 eV, t2 = 1.5 eV
exchange fraction = 0.25, omega = 0.20 1/A
e2 = 14.3996 eV A, k-points N = 48
gap without exchange = 3.0000 eV
one-shot gap, infinite mesh, screened = 4.1877 eV
one-shot gap, infinite mesh, unscreened = 4.8715 eV
phase slope at zone edge = 5.600 A
screened kernel at q=0 = 3.6904 (no unit)
matched q=0 entry, M=48: 11.7704 (no unit)
matched q=0 entry, M=12: 8.9978 (no unit)
One-shot gap errors in eV (L in A):
C  M  L  screened  matched  q=0 omitted  full-mesh q=0 kept
 1 48   192 0.000000000 0.0000386 -0.22065 0.00004
 2 24    96 0.000000019 0.0003166 -0.38908 0.05230
 3 16    64 0.000005877 0.0011310 -0.53734 0.12472
 4 12    48 0.000108242 0.0030061 -0.67181 0.21095
 6  8    32 0.002113427 0.0132187 -0.90778 0.41635
 8  6    24 0.009786822 0.0355441 -1.10615 0.65936
12  4    16 0.049124164 0.1120453 -1.41804 1.23023
Cubic law for the matched unscreened error in eV:
C = 1: 0.0000383 eV
C = 2: 0.0003068 eV
C = 3: 0.0010353 eV
C = 4: 0.0024541 eV
C = 6: 0.0082827 eV
screened error ratio M=24 to M=32: 295.09 (no unit)
same ratio from exponential law: 295.60 (no unit)
weak screening omega = 0.020 1/A, M=12: 0.02937 eV
its image-charge estimate: 0.02668 eV
self-consistent gap, screened = 4.2413 eV
self-consistent gap, unscreened = 4.9549 eV
Self-consistent gap errors in eV:
C  k-q pairs  screened  unscreened matched
 1  2304 0.000000000 0.0000227
 2  1152 0.000000001 0.0001845
 3   768 0.000000610 0.0006410
 4   576 0.000020914 0.0016117
 6   384 0.000759939 0.0067755
 8   288 0.004770745 0.0196130
12   192 0.031787157 0.0729939
power of 1/L from M=24 and 48: 3.021 (no unit)
smallest gap at zone edge for every C: True
relaxation of gap, screened = 0.0535 eV
relaxation of gap, unscreened = 0.0834 eV
neglected neighbour overlap = 0.1353 (no unit)
neglected exchange integral = 0.3720 eV
same times exchange fraction = 0.0930 eV
verified
```
